# Sudden-Approximation Photocurrent and Exact Symmetrization at the Fermi Momentum: a numerical check

```python
"""
Result under test: the sudden-approximation photocurrent is proportional to
|M|^2 f(E) A(k,E), and S(E) = f(E)A(E) + f(-E)A(-E) equals A(E) exactly
if and only if A is even in E.
E: energy from the chemical potential; f: Fermi function; A: spectral function
with unit area; M: light matrix element; S: symmetrized spectrum.
The ring model uses eV and s; the band models use meV.
"""
from functools import reduce
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

HBAR = const.hbar / const.e      # eV s
KB = const.k / const.e           # eV / K


def fermi(energy, kt):
    return expit(-energy / kt)


# ---------- Hubbard ring with four sites, exact diagonalization ----------
hop, hub_u, temp_ring = 0.2, 0.8, 1000.0
kt_ring = KB * temp_ring
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign, one = np.diag([1.0, -1.0]), np.eye(2)
ann = [reduce(np.kron, [sign] * j + [lower] + [one] * (7 - j))
       for j in range(8)]        # modes 0-3 spin up, 4-7 spin down
num = [a.T @ a for a in ann]
n_total = sum(num)
momenta = np.arange(4) * np.pi / 2
c_k = sum(np.exp(-1j * np.pi / 2 * j) * ann[j] for j in range(4)) / 2


def ring(hop2):
    band = -2 * hop * np.cos(momenta) - 2 * hop2 * np.cos(2 * momenta)
    h = hub_u * sum(num[j] @ num[j + 4] for j in range(4))
    for i in range(4):
        for j in range(4):
            amp = np.mean(band * np.cos(momenta * (i - j)))
            for s in (0, 4):
                h = h + amp * ann[i + s].T @ ann[j + s]
    return h


def thermal(h, mu):
    e, v = np.linalg.eigh(h - mu * n_total)
    p = np.exp(-(e - e[0]) / kt_ring)
    p /= p.sum()
    return e, v, p, (v * p) @ v.T


def occupation(h, mu):
    rho = thermal(h, mu)[3]
    return np.trace(rho @ c_k.conj().T @ c_k).real


def spectral_lines(h, mu):
    e, v, p, _ = thermal(h, mu)
    weight = (p[:, None] + p[None, :]) * abs(v.T @ c_k @ v) ** 2
    energy = e[None, :] - e[:, None]
    keep = weight > 1e-15
    return energy[keep], weight[keep]


h_sym = ring(0.0)
mu_sym = hub_u / 2
line_e, line_w = spectral_lines(h_sym, mu_sym)
n_sym = occupation(h_sym, mu_sym)
assert abs(line_w.sum() - 1) < 1e-9
assert abs(np.sum(fermi(line_e, kt_ring) * line_w) - n_sym) < 1e-9
assert abs(n_sym - 0.5) < 1e-9

# Real-time propagation with an explicit photoelectron level
coupling, duration = 1e-4, 20e-15
rho_ring = thermal(h_sym, mu_sym)[3]
parity = reduce(np.kron, [sign] * 8)
c_photo = np.kron(parity, lower)
n_photo = np.diag([0.0, 1.0])
light = coupling * c_photo.T @ np.kron(c_k, one)
light = light + light.conj().T
grand = np.kron(h_sym - mu_sym * n_total, one)
site_charge = num[0] + num[4] - np.eye(256)


def emitted(detuning, attraction):
    h = grand + light + detuning * np.kron(np.eye(256), n_photo)
    h = h + attraction * np.kron(site_charge, n_photo)
    e, v = np.linalg.eigh(h)
    phase = np.exp(-1j * e * duration / HBAR)
    block = (v[1::2] * phase) @ v[0::2].conj().T
    return np.sum((block @ rho_ring) * block.conj()).real


def kernel(x):                   # [sin(xt/2hbar)/(x/2hbar)]^2, in s^2
    return (duration * np.sinc(x * duration / (2 * np.pi * HBAR))) ** 2


def predicted(detuning):
    occupied = fermi(line_e, kt_ring) * line_w
    return (coupling / HBAR) ** 2 * np.sum(occupied * kernel(line_e - detuning))


detunings = [-0.6, -0.2, 0.2]
p_prop = [emitted(d, 0.0) for d in detunings]
p_form = [predicted(d) for d in detunings]
assert np.allclose(p_prop, p_form, rtol=1e-4, atol=0)
extrinsic = 0.3
p_ext = [emitted(d, extrinsic) for d in detunings]
ext_change = [a / b - 1 for a, b in zip(p_ext, p_form)]
assert max(abs(c) for c in ext_change) > 0.02

# Area of the finite-time kernel; the cut tails carry about 2e-4 of it
x_grid = np.linspace(-100, 100, 20001)
area_ratio = (np.sum(kernel(x_grid)) * (x_grid[1] - x_grid[0])
              / (2 * np.pi * HBAR * duration))
assert abs(area_ratio - 1) < 1e-3


def symmetrization_error(energy, weight):
    width = 0.05
    grid = np.linspace(-1.5, 1.5, 301)
    full, sym = np.zeros(301), np.zeros(301)
    occ = fermi(energy, kt_ring) * weight
    for i, g in enumerate(grid):
        direct = width / np.pi / ((g - energy) ** 2 + width ** 2)
        mirror = width / np.pi / ((g + energy) ** 2 + width ** 2)
        full[i] = np.sum(weight * direct)
        sym[i] = np.sum(occ * (direct + mirror))
    return np.max(abs(sym - full)) / np.max(full)


err_sym = symmetrization_error(line_e, line_w)
assert err_sym < 1e-8
hop2 = 0.05
h_asym = ring(hop2)
mu_half = brentq(lambda m: occupation(h_asym, m) - 0.5, -1.0, 2.0)
n_asym = occupation(h_asym, mu_half)
err_asym = symmetrization_error(*spectral_lines(h_asym, mu_half))
assert abs(n_asym - 0.5) < 1e-8 and err_asym > 1e-3

# ---------- broadened BCS spectrum, energies in meV ----------
temp = 100.0
kt = 1e3 * KB * temp
gap, gamma = 20.0, 10.0


def bcs(energy, xi=0.0):         # from the inverse of the 2x2 Nambu matrix
    z = np.asarray(energy, dtype=float) + 1j * gamma
    matrix = z[..., None, None] * np.eye(2) - np.array([[xi, gap], [gap, -xi]])
    return -np.linalg.inv(matrix)[..., 0, 0].imag / np.pi


def lorentz(x, width):
    return width / np.pi / (x ** 2 + width ** 2)


def symmetrize(spectrum, energy):
    return (fermi(energy, kt) * spectrum(energy)
            + fermi(-energy, kt) * spectrum(-energy))


def peak(function, low, high):
    return minimize_scalar(lambda x: -float(function(x)), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-7}).x


grid = np.linspace(-80, 80, 321)
xi_off = -10.0
e_qp = np.hypot(xi_off, gap)
u2 = (1 + xi_off / e_qp) / 2
closed = u2 * lorentz(grid - e_qp, gamma) + (1 - u2) * lorentz(grid + e_qp, gamma)
off = bcs(grid, xi_off)
assert np.allclose(off, closed, atol=1e-13)
assert np.allclose(symmetrize(bcs, grid), bcs(grid), atol=1e-13)
s_off = symmetrize(lambda e: bcs(e, xi_off), grid)
even, odd = (off + off[::-1]) / 2, (off - off[::-1]) / 2
assert np.allclose(s_off, even - np.tanh(grid / (2 * kt)) * odd, atol=1e-13)
err_off = np.max(abs(s_off - off)) / np.max(off)
assert err_off > 0.05 and abs(s_off[160] - off[160]) < 1e-13

raw_peak = peak(lambda e: fermi(e, kt) * bcs(e), -50, -2)
sym_peak = peak(lambda e: symmetrize(bcs, e), -50, -2)
true_peak = peak(bcs, -50, -2)
assert abs(sym_peak - true_peak) < 1e-4 and abs(raw_peak - true_peak) > 0.1
fill = float(bcs(0.0) / bcs(true_peak))

# Even momentum window around the Fermi momentum
window = np.linspace(-15, 15, 31)


def window_a(energy):
    return np.mean([bcs(energy, x) for x in window], axis=0)


assert np.allclose(symmetrize(window_a, grid), window_a(grid), atol=1e-13)

# Energy resolution: Gaussian, and a skewed kernel for contrast
fwhm = 10.0
sigma = fwhm / np.sqrt(8 * np.log(2))
nodes, node_w = np.polynomial.hermite.hermgauss(80)


def blur(function, energy, skew=0.0):
    points = np.asarray(energy)[..., None] - np.sqrt(2) * sigma * nodes
    weights = node_w / np.sqrt(np.pi) * (1 + skew * np.tanh(nodes))
    return function(points) @ weights


def occupied_bcs(energy):
    return fermi(energy, kt) * bcs(energy)


def blur_error(skew):
    measured = blur(occupied_bcs, grid, skew)
    target = blur(bcs, grid, skew)
    return np.max(abs(measured + measured[::-1] - target)) / np.max(target)


err_even_res, err_skew_res = blur_error(0.0), blur_error(0.5)
assert err_even_res < 1e-12 and err_skew_res > 1e-3
e_div = 30.0
division_ratio = float(blur(occupied_bcs, e_div) / fermi(e_div, kt)
                       / blur(bcs, e_div))
assert division_ratio > 1.02

# Zero of energy misplaced by a small offset
offset = 2.0
offset_ratio = float(2 * occupied_bcs(offset) / bcs(0.0))
assert abs(offset_ratio - 1) > 0.01

# ---------- gapless band: false gap away from the Fermi momentum ----------
gamma_n, velocity = 15.0, 3e5


def s_normal(energy, xi):
    return symmetrize(lambda e: lorentz(e - xi, gamma_n), energy)


def curvature(xi, step=0.05):
    return (s_normal(step, xi) - 2 * s_normal(0.0, xi)
            + s_normal(-step, xi)) / step ** 2


def criterion(xi):
    return 4 * xi ** 2 / (xi ** 2 + gamma_n ** 2) - xi / kt - 1


xi_numeric = brentq(curvature, -12, -1)
xi_formula = brentq(criterion, -12, -1)
assert abs(xi_numeric / xi_formula - 1) < 1e-3
assert curvature(0.0) < 0
assert all(curvature(x) < 0 for x in np.linspace(0.5, 60, 120))
delta_k = abs(xi_formula) * 1e-3 / (HBAR * velocity) * 1e-9
false_peak = peak(lambda e: s_normal(e, xi_off), -40, -0.5)
false_dip = s_normal(0.0, xi_off) / s_normal(false_peak, xi_off)
assert false_dip < 0.999

# ---------- numbers for the text ----------
print("HUBBARD RING, 4 sites, k = pi/2")
print(f"hopping = {hop:.2f} eV, U = {hub_u:.2f} eV, T = {temp_ring:.0f} K")
print(f"k_B T = {kt_ring:.5f} eV, chemical potential = {mu_sym:.3f} eV")
print(f"light coupling = {coupling:.1e} eV, duration = {duration*1e15:.0f} fs")
print(f"total spectral weight = {line_w.sum():.8f} (dimensionless)")
print(f"occupation n_k = {n_sym:.8f} (dimensionless)")
print(f"kernel area / (2 pi hbar t) = {area_ratio:.5f} (dimensionless)")
print("emission probability (dimensionless):")
for d, a, b, c in zip(detunings, p_prop, p_form, ext_change):
    print(f" E = {d:+.1f} eV: propagated {a:.6e}, from f*A {b:.6e}")
    print(f"   relative change with photoelectron interaction = {c:+.4f}")
print(f"photoelectron-site interaction = {extrinsic:.2f} eV")
print(f"symmetrization error, even A = {err_sym:.1e} of maximum")
print(f"second-neighbour hopping = {hop2:.3f} eV")
print(f"mu tuned to {mu_half:.5f} eV, giving n_k = {n_asym:.6f}")
print(f"symmetrization error then = {err_asym:.4f} of maximum")
print("BROADENED BCS SPECTRUM")
print(f"T = {temp:.0f} K, k_B T = {kt:.4f} meV")
print(f"gap = {gap:.1f} meV, half-width = {gamma:.1f} meV")
print(f"peak of A at kF = {true_peak:.3f} meV")
print(f"peak of f*A at kF = {raw_peak:.3f} meV")
print(f"peak of symmetrized spectrum = {sym_peak:.3f} meV")
print(f"A(0)/A(peak) = {fill:.4f} (dimensionless)")
print(f"off kF: xi = {xi_off:.1f} meV, error = {err_off:.4f} of maximum")
print(f"resolution FWHM = {fwhm:.1f} meV")
print(f"error with even resolution = {err_even_res:.1e} of maximum")
print(f"error with skewed resolution = {err_skew_res:.4f} of maximum")
print(f"division by f at {e_div:.0f} meV: result/true = {division_ratio:.4f}")
print(f"zero misplaced by {offset:.1f} meV: S(0)/A(0) = {offset_ratio:.4f}")
print("GAPLESS BAND, same temperature")
print(f"half-width = {gamma_n:.1f} meV, velocity = {velocity:.1e} m/s")
print(f"false-gap threshold xi, formula = {xi_formula:.4f} meV")
print(f"false-gap threshold xi, curvature = {xi_numeric:.4f} meV")
print(f"threshold magnitude = {abs(xi_formula)*1e-3*const.e:.4e} J")
print(f"threshold distance from kF = {delta_k:.5f} 1/nm")
print(f"at xi = {xi_off:.1f} meV: false peak at {false_peak:.3f} meV")
print(f"  S(0)/S(peak) = {false_dip:.4f} (dimensionless)")
print("done: every assertion held")
```

Output:

```
HUBBARD RING, 4 sites, k = pi/2
hopping = 0.20 eV, U = 0.80 eV, T = 1000 K
k_B T = 0.08617 eV, chemical potential = 0.400 eV
light coupling = 1.0e-04 eV, duration = 20 fs
total spectral weight = 1.00000000 (dimensionless)
occupation n_k = 0.50000000 (dimensionless)
kernel area / (2 pi hbar t) = 0.99979 (dimensionless)
emission probability (dimensionless):
 E = -0.6 eV: propagated 1.886265e-07, from f*A 1.886267e-07
   relative change with photoelectron interaction = +0.2988
 E = -0.2 eV: propagated 2.891650e-06, from f*A 2.891655e-06
   relative change with photoelectron interaction = -0.4563
 E = +0.2 eV: propagated 2.418269e-07, from f*A 2.418274e-07
   relative change with photoelectron interaction = +0.3117
photoelectron-site interaction = 0.30 eV
symmetrization error, even A = 5.7e-15 of maximum
second-neighbour hopping = 0.050 eV
mu tuned to 0.57137 eV, giving n_k = 0.500000
symmetrization error then = 0.5971 of maximum
BROADENED BCS SPECTRUM
T = 100 K, k_B T = 8.6173 meV
gap = 20.0 meV, half-width = 10.0 meV
peak of A at kF = -19.860 meV
peak of f*A at kF = -20.392 meV
peak of symmetrized spectrum = -19.860 meV
A(0)/A(peak) = 0.3777 (dimensionless)
off kF: xi = -10.0 meV, error = 0.5392 of maximum
resolution FWHM = 10.0 meV
error with even resolution = 2.3e-16 of maximum
error with skewed resolution = 0.1114 of maximum
division by f at 30 meV: result/true = 1.3058
zero misplaced by 2.0 meV: S(0)/A(0) = 0.9001
GAPLESS BAND, same temperature
half-width = 15.0 meV, velocity = 3.0e+05 m/s
false-gap threshold xi, formula = -5.0759 meV
false-gap threshold xi, curvature = -5.0759 meV
threshold magnitude = 8.1324e-22 J
threshold distance from kF = 0.02571 1/nm
at xi = -10.0 meV: false peak at -11.218 meV
  S(0)/S(peak) = 0.8123 (dimensionless)
done: every assertion held
```
